# The ONCV Optimization Step: Continuity, Residual Energy and Norm: verification in Python

```python
# ONCV optimization step for the Be atom (non-relativistic LDA, Slater + VWN5), atomic units.
# u = r R(r). Inside rc: phi = sum z_i xi_i, xi orthonormal in span of x j_l(x), x = q_i r;
# outside phi = psi (all-electron). Constraints C z = d: value and M-1 derivatives at rc
# (plus the cross overlap for a second projector). SVD: z = z0 + V2 y.
# Residual energy ER = (1/2) int_qc^inf q^2 F^2 dq = E00 + sum(2 f x + e x^2), sum x^2 = D,
# D = <psi|psi>_rc - |z0|^2. Claim: the global minimum is x_i = -f_i/(e_i - lam),
# lam = e_1 - |f_1|/|x_1|, with |x_1| the root of a monotone function; the cross overlap
# makes B_ij = <phi_i|chi_j> symmetric, chi_j = (eps_j - T - Vloc) phi_j.
import numpy as np, mpmath as mp
from numpy.polynomial import Legendre
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh, cho_factor, cho_solve, solve_triangular
from scipy.special import spherical_jn as jn
from scipy.optimize import brentq, minimize
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc

HA = pc['Hartree energy'][0]
Z, rc, qc, M, NB, QMAX = 4.0, 1.4, 7.0, 4, 8, 100.0
rng = np.random.default_rng(1); mp.mp.dps = 30
fmt = lambda v, p=5: ' '.join(f'{a:.{p}g}' for a in v)

# ---- Gauss-Lobatto finite elements
edges = np.array([0, .15, .4, .65, .9, 1.15, rc, 1.8, 2.4, 3.2, 4.3, 5.8, 8, 11, 15, 20, 26, 33, 41, 50, 60.])
n = 16; ne = len(edges)-1; erc = 6; krc = erc*(n-1)
P = Legendre.basis(n-1); xi_ = np.sort(P.deriv().roots().real)
xi_ -= P.deriv()(xi_)/P.deriv(2)(xi_)
xl = np.r_[-1, xi_, 1]; wl = 2/(n*(n-1)*P(xl)**2)
Dl = P(xl)[:, None]/P(xl)[None, :]/(xl[:, None]-xl[None, :]+np.eye(n))
np.fill_diagonal(Dl, 0); Dl[0, 0] = -n*(n-1)/4; Dl[-1, -1] = n*(n-1)/4
ng = ne*(n-1)+1; rn = np.zeros(ng); wn = np.zeros(ng); S = np.zeros((ng, ng))
sl = [slice(k*(n-1), k*(n-1)+n) for k in range(ne)]
for k in range(ne):
    h = (edges[k+1]-edges[k])/2
    rn[sl[k]] = edges[k]+h*(xl+1); wn[sl[k]] += h*wl
    S[sl[k], sl[k]] += Dl.T@(wl[:, None]*Dl)/h
r, w, SI = rn[1:-1], wn[1:-1], S[1:-1, 1:-1]; sw = np.sqrt(w)
T = 0.5*SI/np.outer(sw, sw); chol = cho_factor(SI)
ev = eigh(T+np.diag(-Z/r), eigvals_only=True, subset_by_index=[0, 1])
assert np.allclose(ev, [-Z*Z/2, -Z*Z/8], atol=1e-8)
assert abs(eigh(T+np.diag(-Z/r+1/r**2), eigvals_only=True, subset_by_index=[0, 0])[0]+Z*Z/8) < 1e-8

vin = 3*(1-np.exp(-2*r))/r
for it in range(300):
    es, cs = eigh(T+np.diag(vin-Z/r), subset_by_index=[0, 1])
    rw = 2*(cs**2).sum(1)
    vH = (cho_solve(chol, rw/r)+Z*r/edges[-1])/r
    exc, vx = libxc.eval_xc('LDA,VWN', rw/(w*4*np.pi*r*r), spin=0, deriv=1)[:2]
    vxc = np.asarray(vx[0]).ravel()
    err = np.sqrt(rw@(vH+vxc-vin)**2)
    if err < 1e-9: break
    vin = vin+0.4*(vH+vxc-vin)
assert err < 1e-9
Ek = 2*np.trace(cs.T@T@cs); Ene = -Z*rw@(1/r); EH = 0.5*rw@vH
virial = 2*Ek+Ene+EH+3*rw@(vxc-exc)
assert abs(virial) < 1e-6
V = vin-Z/r
ep, cp = eigh(T+np.diag(V+1/r**2), subset_by_index=[0, 0])
fit = lambda y, k: Legendre.fit(rn[sl[k]], y[sl[k]], n-1, domain=[edges[k], edges[k+1]])
pv = fit(np.r_[0, vin, 0], erc)
V0, V1, V2 = pv(rc)-Z/rc, pv.deriv()(rc)+Z/rc**2, pv.deriv(2)(rc)-2*Z/rc**3

# ---- quadrature grids in r and q, Hankel kernels
def panels(a, b, width, m):
    x, wt = leggauss(m); e = np.linspace(a, b, int(np.ceil((b-a)/width-1e-9))+1)
    hh = np.diff(e)[:, None]/2
    return (e[:-1, None]+hh*(x+1)).ravel(), (hh*wt).ravel()
gr = [panels(edges[k], edges[k+1], 0.2, 24) for k in range(ne)]
rg = np.concatenate([g[0] for g in gr]); wg = np.concatenate([g[1] for g in gr])
ni = int((rg < rc).sum()); ri, wi = rg[:ni], wg[:ni]
qlo, wlo = panels(0, qc, qc, 120); qhi, whi = panels(qc, QMAX, 3.0, 12)
Wlo, Whi = 0.5*wlo*qlo**2, 0.5*whi*qhi**2
def kernel(l, q):
    x = np.outer(q, rg)
    return np.sqrt(2/np.pi)*wg*(np.sin(x) if l == 0 else np.sin(x)/x-np.cos(x))
klo = {l: kernel(l, qlo) for l in (0, 1)}; khi = {l: kernel(l, qhi) for l in (0, 1)}
def derivs(u, up, g, g1, g2):
    return np.array([u, up, g*u, g1*u+g*up, g2*u+2*g1*up+g*g*u])
def state(l, eps, c):
    u = np.r_[0, c/sw, 0]; u = u*np.sign(u[krc]); ps = [fit(u, k) for k in range(ne)]
    L = l*(l+1); p = ps[erc]
    d = derivs(p(rc), p.deriv()(rc), L/rc**2+2*(V0-eps), -2*L/rc**3+2*V1, 6*L/rc**4+2*V2)
    U = np.concatenate([ps[k](gr[k][0]) for k in range(ne)])
    dU = np.concatenate([ps[k].deriv()(gr[k][0]) for k in range(ne)])
    return dict(l=l, eps=eps, d=d, u=U, du=dU, norm=wi@U[:ni]**2,
                dpoly=np.array([p(rc)]+[p.deriv(m)(rc) for m in range(1, M)]))
ae = {'1s': state(0, es[0], cs[:, 0]), '2s': state(0, es[1], cs[:, 1]), '2p': state(1, ep[0], cp[:, 0])}

# ---- the algorithm
def hfun(t, e, f, D):
    return t*t*(1+np.sum((f[1:]/((e[1:]-e[0])*t+abs(f[0])))**2))-D
def sphere_min(e, f, D):
    de = e[1:]-e[0]
    if f[0] != 0:
        t = brentq(hfun, 0, np.sqrt(D)*(1+1e-12), args=(e, f, D), xtol=1e-15)
        mu = abs(f[0])/t
        return -f/(e-e[0]+mu), e[0]-mu
    Sq = np.sum((f[1:]/de)**2)
    if Sq <= D: return np.r_[np.sqrt(D-Sq), -f[1:]/de], e[0]
    mu = brentq(lambda m: np.sum((f[1:]/(de+m))**2)-D, 0, np.linalg.norm(f)/np.sqrt(D), xtol=1e-15)
    return np.r_[0, -f[1:]/(de+mu)], e[0]-mu
def oncv(a, N, extra=None):
    l = a['l']; L = l*(l+1); q = np.arange(1, N+1)*np.pi/(2*rc)
    x = np.outer(ri, q); X = x*jn(l, x); dX = q*(jn(l, x)+x*jn(l, x, derivative=True))
    A = solve_triangular(np.linalg.qr(np.sqrt(wi)[:, None]*X, mode='r'), np.eye(N))
    xi, dxi = X@A, dX@A; y = q*rc
    C = derivs(y*jn(l, y), q*(jn(l, y)+y*jn(l, y, derivative=True)), L/rc**2-q*q, -2*L/rc**3, 6*L/rc**4)[:M]@A
    d = a['d'][:M].copy()
    if extra is not None: C = np.vstack([C, extra[0]]); d = np.r_[d, extra[1]]
    sc = np.linalg.norm(C, axis=1); C = C/sc[:, None]; d = d/sc; m = len(d)
    U, s, Vt = np.linalg.svd(C); z0 = Vt[:m].T@(U.T@d/s); V2n = Vt[m:].T
    u0 = np.r_[xi@z0, a['u'][ni:]]; du0 = np.r_[dxi@z0, a['du'][ni:]]
    eta, deta = xi@V2n, dxi@V2n; wc = wi*L/ri**2
    F0 = klo[l]@u0; Fn = klo[l][:, :ni]@eta
    E00 = 0.5*wg@(du0**2+L/rg**2*u0**2)-Wlo@F0**2
    fv = 0.5*(deta.T@(wi*du0[:ni])+eta.T@(wc*u0[:ni]))-Fn.T@(Wlo*F0)
    K = 0.5*(deta.T@(wi[:, None]*deta)+eta.T@(wc[:, None]*eta))-Fn.T@(Wlo[:, None]*Fn)
    K = (K+K.T)/2; e, Pm = np.linalg.eigh(K); f = Pm.T@fv
    Pm = Pm*np.where(f < 0, -1, 1); f = np.abs(f)
    D = a['norm']-z0@z0
    assert D > 0 and e[0] > 0 and s[-1] > 1e-8
    xs, lam = sphere_min(e, f, D); z = z0+V2n@(Pm@xs); c = A@z
    return dict(q=q, X=X, xi=xi, C=C, d=d, s=s, z0=z0, eta=eta, K=K, fv=fv, e=e, f=f, D=D, x=xs, lam=lam,
                z=z, c=c, E00=E00, ER=E00+2*f@xs+e@xs**2, u=np.r_[X@c, a['u'][ni:]], cond=np.linalg.cond(A))

# small model problems, including f_1 = 0, against a scan over the angle
th = np.linspace(0, 2*np.pi, 400001); e2 = np.array([0.1, 1.0])
for f2 in ([0.0, 0.2], [0.0, 2.0], [0.05, -0.3]):
    f2 = np.array(f2); x2, _ = sphere_min(e2, f2, 1.0)
    scan = 2*(f2[0]*np.cos(th)+f2[1]*np.sin(th))+e2[0]*np.cos(th)**2+e2[1]*np.sin(th)**2
    assert abs(x2@x2-1) < 1e-12 and abs(2*f2@x2+e2@x2**2-scan.min()) < 1e-8

ov_ae = wi@(ae['1s']['u'][:ni]*ae['2s']['u'][:ni])
ps = {'1s': oncv(ae['1s'], NB)}
ps['2s'] = oncv(ae['2s'], NB, (ps['1s']['z'], ov_ae)); ps['2p'] = oncv(ae['2p'], NB)
print(f'Be LDA: Z = {Z:g}, rc = {rc} bohr, qc = {qc} 1/bohr, qc^2/2 = {qc*qc/2} Ha, M = {M}, N = {NB}')
print('q_i (1/bohr):', fmt(ps['1s']['q']))
print(f'basis condition number: l=0 {ps["1s"]["cond"]:.2e}, l=1 {ps["2p"]["cond"]:.2e}')
print('eps 1s 2s 2p (Ha):', fmt([es[0], es[1], ep[0]], 8))
print(f'total energy = {Ek+Ene+EH+rw@exc:.6f} Ha, virial residual = {virial:.1e} Ha')
print(f'V, dV/dr, d2V/dr2 at rc = {V0:.6f} Ha, {V1:.6f} Ha/bohr, {V2:.6f} Ha/bohr^2')
for nm in ('1s', '2s', '2p'):
    a, p = ae[nm], ps[nm]; l = a['l']; D, e, f, x = p['D'], p['e'], p['f'], p['x']
    fun = lambda t: sum(mp.mpf(float(c))*mp.sqrt(mp.pi*float(q)*t/2)*mp.besselj(l+mp.mpf(1)/2, float(q)*t)
                        for c, q in zip(p['c'], p['q']))
    din = np.array([float(mp.diff(fun, mp.mpf(rc), k)) for k in range(M+1)])
    tol = np.array([1e-8, 1e-7, 1e-5, 1e-4])  # end-point polynomial derivatives amplify round-off
    assert np.all(np.abs(din[:M]-a['dpoly']) < tol*(1+np.abs(a['dpoly'])))
    p['J'] = a['d'][M]-din[M]
    assert abs(wi@p['u'][:ni]**2-a['norm']) < 1e-9
    Fh = khi[l]@p['u']; direct = Whi@Fh**2
    assert abs(wlo@(klo[l]@p['u'])**2+whi@Fh**2-1) < 1e-8
    assert abs(direct-p['ER']) < 5e-8+1e-5*direct
    G = khi[l][:, :ni]@p['eta']
    assert np.abs(G.T@(Whi[:, None]*G)-p['K']).max() < 1e-5*e[-1]
    k = len(e)
    lam_all = np.linalg.eigvals(np.block([[p['K'], -np.eye(k)], [-np.outer(p['fv'], p['fv'])/D, p['K']]]))
    assert abs(lam_all[np.abs(lam_all.imag) < 1e-6].real.min()-p['lam']) < 1e-6 and p['lam'] < e[0]
    assert np.all(np.diff([hfun(t, e, f, D) for t in np.linspace(0, np.sqrt(D), 200)]) > 0)
    C = p['C']; zp = C.T@np.linalg.solve(C@C.T, p['d'])
    assert np.abs(zp-p['z0']).max() < 1e-7
    Qn = np.linalg.qr(C.T, mode='complete')[0][:, len(C):]
    Fx = khi[l][:, :ni]@p['xi']; g0 = Fx@zp+khi[l][:, ni:]@a['u'][ni:]; Gq = Fx@Qn; rad = np.sqrt(a['norm']-zp@zp)
    def obj(y):
        ny = np.linalg.norm(y); yh = y/ny; res = g0+Gq@(rad*yh); gx = 2*Gq.T@(Whi*res)
        return Whi@res**2, rad/ny*(gx-yh*(yh@gx))
    best = min(minimize(obj, rng.normal(size=k), jac=True, method='BFGS', options={'gtol': 1e-10}).fun for _ in range(12))
    assert -1e-7 < best-p['ER'] < 1e-6
    for _ in range(5):
        y = rng.normal(size=k); y *= np.sqrt(D)/np.linalg.norm(y)
        assert abs(p['E00']+2*f@y+e@y**2-p['ER']-(e-p['lam'])@(y-x)**2) < 1e-9*(1+e[-1])
    ERae = 0.5*wg@(a['du']**2+l*(l+1)/rg**2*a['u']**2)-Wlo@(klo[l]@a['u'])**2
    ui = p['u'][:ni]; ui = ui[np.abs(ui) > 1e-8]
    print(f'{nm} d_m, m=0..3 (bohr^(-1/2-m)):', fmt(a['d'][:M], 6))
    print(f'{nm} norm = {a["norm"]:.6f}, |z0|^2 = {p["z0"]@p["z0"]:.6f}, D = {D:.6f}')
    print(f'{nm} singular values (unit rows):', fmt(p['s'], 4))
    print(f'{nm} e_i (Ha):', fmt(e)); print(f'{nm} f_i (Ha):', fmt(f)); print(f'{nm} x_i:', fmt(x))
    print(f'{nm} E00 = {p["E00"]:.6g} Ha, lambda = {p["lam"]:.6g} Ha, nodes inside rc = {int((ui[1:]*ui[:-1] < 0).sum())}')
    print(f'{nm} ER = {p["ER"]:.5e} Ha = {p["ER"]*HA:.5e} J; direct integral {direct:.5e} Ha')
    print(f'{nm} multistart minimum {best:.5e} Ha; all-electron ER = {ERae:.5e} Ha')

ERN = [oncv(ae['1s'], N)['ER'] for N in (5, 6, 7, 8)]
assert np.all(np.diff(ERN) < 1e-8)
print('1s ER for N = 5 6 7 8 (Ha):', fmt(ERN, 4))
# large-q law at q rc = even multiple of pi; the 1/q^2 correction is extrapolated away
amp = [(wg@(ps['1s']['u']*np.sin(m*np.pi/rc*rg)))*(m*np.pi/rc)**5 for m in (30, 60)]
Jq = (4*amp[1]-amp[0])/3
assert abs(Jq/ps['1s']['J']-1) < 0.05
print(f'1s jump J = {ps["1s"]["J"]:.4g}, from q^5 F(q): {Jq:.4g} (bohr^-9/2)')

# ---- two-projector operator in the s channel
co = np.linalg.solve([[1, rc**2, rc**4], [0, 2*rc, 4*rc**3], [0, 2, 12*rc**2]], [V0, V1, V2])
vloc = lambda t: co[0]+co[1]*t**2+co[2]*t**4
print('Vloc a0 (Ha), a2 (Ha/bohr^2), a4 (Ha/bohr^4):', fmt(co, 6))
def chi(p, eps, t):
    return (np.sin(np.outer(t, p['q']))*(eps-vloc(t)[:, None]-p['q']**2/2))@p['c']
inside = r < rc-1e-10
def operator(pair):
    B = np.array([[wi@(pa['u'][:ni]*chi(pb, eb, ri)) for pb, eb in zip(pair, es)] for pa in pair])
    Xn = np.array([np.where(inside, sw*chi(pb, eb, np.minimum(r, rc)), 0) for pb, eb in zip(pair, es)])
    H = T+np.diag(np.where(inside, vloc(np.minimum(r, rc)), V))+Xn.T@np.linalg.inv((B+B.T)/2)@Xn
    return B, (H+H.T)/2
near = lambda H: (lambda s: (np.array([s[np.argmin(abs(s-t))] for t in es]), s))(eigh(H, eigvals_only=True))
B, Hps = operator([ps['1s'], ps['2s']]); lev, spec = near(Hps)
assert abs(B[0, 1]-B[1, 0]) < 1e-7 and np.abs(lev-es).max() < 1e-7
free = oncv(ae['2s'], NB); Bf, Hf = operator([ps['1s'], free])
ov_f = wi@(ps['1s']['u'][:ni]*free['u'][:ni]); pred = (es[1]-es[0])*(ov_f-ov_ae); levf = near(Hf)[0]
assert abs(Bf[0, 1]-Bf[1, 0]-pred) < 1e-7 and abs(pred) > 1e-3 and np.abs(levf-es).max() > 1e-5
print(f'<1s|2s>_rc all-electron = {ov_ae:.6f}; without overlap row = {ov_f:.6f}')
print('B11 B12 B21 B22 (Ha):', fmt(B.ravel(), 7))
print('pseudo levels (Ha):', fmt(lev, 8), '; s levels below 2s:', int((spec < es[1]-1e-6).sum()))
print(f'no overlap row: B12-B21 = {Bf[0,1]-Bf[1,0]:.6f} Ha, predicted {pred:.6f} Ha')
print(f'no overlap row: ER = {free["ER"]:.4e} Ha, level shifts (Ha):', fmt(levf-es, 4))
Hae = T+np.diag(V); j = krc-1
def logder(H, eps):
    c = np.linalg.solve(H[:j, :j]-eps*np.eye(j), -H[:j, j]*sw[j])
    return Dl[-1]@np.r_[c/sw[:j], 1.0][-n:]*2/(edges[erc]-edges[erc-1])
dl = 1e-4
for nm in ('1s', '2s'):
    a = ae[nm]; eps = a['eps']; L0 = a['d'][1]/a['d'][0]; slope = -2*a['norm']/a['d'][0]**2
    sl_ae, sl_ps = [(logder(H, eps+dl)-logder(H, eps-dl))/(2*dl) for H in (Hae, Hps)]
    assert abs(logder(Hps, eps)-L0) < 1e-5 and abs(logder(Hae, eps)-L0) < 1e-5
    assert abs(sl_ae/slope-1) < 1e-4 and abs(sl_ps/slope-1) < 1e-4
    print(f'{nm} L(rc): all-electron {L0:.6f}, pseudo {logder(Hps, eps):.6f} (1/bohr)')
    print(f'{nm} dL/deps: formula {slope:.5g}, AE {sl_ae:.5g}, pseudo {sl_ps:.5g} (1/(bohr Ha))')
for eps in (0.0, 0.5):
    print(f'L(rc) at eps = {eps} Ha: AE {logder(Hae, eps):.5f}, pseudo {logder(Hps, eps):.5f} (1/bohr)')
print(f'1 Ha = {HA:.7e} J')
print('all tests passed')
```

Printed output:

```
Be LDA: Z = 4, rc = 1.4 bohr, qc = 7.0 1/bohr, qc^2/2 = 24.5 Ha, M = 4, N = 8
q_i (1/bohr): 1.122 2.244 3.366 4.488 5.61 6.732 7.854 8.976
basis condition number: l=0 4.23e+04, l=1 4.90e+05
eps 1s 2s 2p (Ha): -3.8564106 -0.20574378 -0.07717775
total energy = -14.447209 Ha, virial residual = -3.8e-11 Ha
V, dV/dr, d2V/dr2 at rc = -0.893666 Ha, 0.969216 Ha/bohr, -1.665439 Ha/bohr^2
1s d_m, m=0..3 (bohr^(-1/2-m)): 0.152775 -0.381015 0.905268 -1.96156
1s norm = 0.995403, |z0|^2 = 0.008510, D = 0.986893
1s singular values (unit rows): 1.891 0.629 0.1623 0.02239
1s e_i (Ha): 0.0018835 0.88302 22.346 49.057
1s f_i (Ha): 0.00084188 0.14634 1.3516 1.1731
1s x_i: -0.97731 -0.16592 -0.060487 -0.023914
1s E00 = 0.134435 Ha, lambda = 0.00102206 Ha, nodes inside rc = 0
1s ER = 5.30759e-04 Ha = 2.31397e-21 J; direct integral 5.30759e-04 Ha
1s multistart minimum 5.30759e-04 Ha; all-electron ER = 1.98465e+00 Ha
2s d_m, m=0..3 (bohr^(-1/2-m)): 0.533138 0.348786 -0.733515 0.553577
2s norm = 0.115242, |z0|^2 = 0.055563, D = 0.059678
2s singular values (unit rows): 1.891 1 0.6288 0.1622 0.02232
2s e_i (Ha): 0.85833 22.264 49.029
2s f_i (Ha): 0.15447 2.5365 2.5721
2s x_i: -0.20926 -0.11455 -0.05259
2s E00 = 0.451768 Ha, lambda = 0.120163 Ha, nodes inside rc = 1
2s ER = 8.01582e-04 Ha = 3.49469e-21 J; direct integral 8.01582e-04 Ha
2s multistart minimum 8.01582e-04 Ha; all-electron ER = 9.85895e-02 Ha
2p d_m, m=0..3 (bohr^(-1/2-m)): 0.455786 0.189813 -0.2792 0.102825
2p norm = 0.108668, |z0|^2 = 0.035699, D = 0.072968
2p singular values (unit rows): 1.893 0.6252 0.1592 0.02162
2p e_i (Ha): 0.031186 4.9865 35.118 59.09
2p f_i (Ha): 0.0059385 0.78276 2.4335 2.6169
2p x_i: -0.20382 -0.15704 -0.069299 -0.044287
2p E00 = 0.408526 Ha, lambda = 0.00205035 Ha, nodes inside rc = 0
2p ER = 5.72486e-06 Ha = 2.49589e-23 J; direct integral 5.72486e-06 Ha
2p multistart minimum 5.72486e-06 Ha; all-electron ER = 1.17459e-03 Ha
1s ER for N = 5 6 7 8 (Ha): 0.001825 0.001383 0.0007841 0.0005308
1s jump J = -333.5, from q^5 F(q): -333.5 (bohr^-9/2)
Vloc a0 (Ha), a2 (Ha/bohr^2), a4 (Ha/bohr^4): -2.14976 0.935582 -0.150366
<1s|2s>_rc all-electron = -0.035120; without overlap row = 0.195332
B11 B12 B21 B22 (Ha): -5.199493 0.92407 0.92407 -0.2472035
pseudo levels (Ha): -3.8564106 -0.20574378 ; s levels below 2s: 1
no overlap row: B12-B21 = 0.841304 Ha, predicted 0.841304 Ha
no overlap row: ER = 7.8557e-06 Ha, level shifts (Ha): 1.603 0.04415
1s L(rc): all-electron -2.493961, pseudo -2.493961 (1/bohr)
1s dL/deps: formula -85.295, AE -85.295, pseudo -85.295 (1/(bohr Ha))
2s L(rc): all-electron 0.654212, pseudo 0.654212 (1/bohr)
2s dL/deps: formula -0.81089, AE -0.81089, pseudo -0.81089 (1/(bohr Ha))
L(rc) at eps = 0.0 Ha: AE 0.48192, pseudo 0.48205 (1/bohr)
L(rc) at eps = 0.5 Ha: AE 0.00826, pseudo 0.01035 (1/bohr)
1 Ha = 4.3597447e-18 J
all tests passed
```
